# Bloch-Grüneisen resistivity is nearly linear already at the Debye temperature: test program

```python
"""
Bloch-Grueneisen resistivity near the Debye temperature.

Result under test: with z = Theta/T, the ratio R of the resistivity to its
high-temperature asymptote (a line through the origin) obeys
    1 - z^2/18 < R(z) < 1 - z^2/18 + z^4/480,
so that at T = Theta the curve is only about five percent below the line.

Symbols: Theta Debye temperature, x = hbar*omega/(kB*T), n Bose occupation,
E(x) = x^2 n(n+1), q phonon wave number, qD its Debye limit, kF Fermi wave
number, D deformation potential, u drift velocity of the electrons.
Model: free electrons, one longitudinal Debye branch, normal processes,
equilibrium phonons, rigidly displaced Fermi distribution.
"""
import numpy as np
import sympy as sp
from scipy.constants import hbar, k as kB, e as charge, m_e
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Round model parameters
theta = 300.0            # K
density = 8.0e28         # electrons and ions per m^3
mass_density = 9000.0    # kg/m^3
D_eV = 6.0
D = D_eV * charge

qD = (6 * np.pi**2 * density) ** (1 / 3)
kF = (3 * np.pi**2 * density) ** (1 / 3)
fermi_energy = hbar**2 * kF**2 / (2 * m_e)
sound = kB * theta / (hbar * qD)
C = D**2 * m_e**2 * qD**6 / (
    12 * np.pi**3 * mass_density * hbar * density**2 * charge**2
    * kB * theta)
line_slope = C / (4 * theta)     # ohm m / K


def bose(x):
    return 1 / np.expm1(x)


def kernel(x):
    return (x / 2) ** 2 / np.sinh(x / 2) ** 2


def ratio(z):
    """Resistivity divided by its asymptote."""
    value = quad(lambda t: t**3 * kernel(z * t), 0, 1,
                 epsabs=1e-13, epsrel=1e-12)[0]
    return 4 * value


def resistivity(T):
    return line_slope * T * ratio(theta / T)


def slope_ratio(t):
    """Local slope over asymptotic slope, at t = T/Theta."""
    return 5 * ratio(1 / t) - 4 * kernel(1 / t)


def golden_rule_resistivity(T, u=1.0):
    """Momentum given to phonons at finite drift u, by direct integration."""
    kT = kB * T
    nodes, weights = np.polynomial.legendre.leggauss(20)
    q = (0.5 * qD * (nodes + 1))[:, None, None, None]
    wq = (0.5 * qD * weights)[:, None, None, None]
    nodes, weights = np.polynomial.legendre.leggauss(6)
    cos_t = nodes[None, :, None, None]
    wc = weights[None, :, None, None]
    sin_t = np.sqrt(1 - cos_t**2)
    phi = (2 * np.pi * np.arange(8) / 8)[None, None, :, None]
    grid = np.linspace(-35, 35, 241)
    energy = (kT * grid)[None, None, None, :]   # from the Fermi energy
    d_energy = kT * (grid[1] - grid[0])
    omega = sound * q
    # Energy conservation fixes the electron momentum along q.
    k_par = q / 2 + m_e * omega / (hbar * q)
    e_perp = fermi_energy + energy - hbar**2 * k_par**2 / (2 * m_e)
    assert e_perp.min() > 0
    k_perp = np.sqrt(2 * m_e * e_perp) / hbar
    k_dot_u = u * (k_par * cos_t + k_perp * sin_t * np.cos(phi))
    y_high = (energy - hbar * k_dot_u) / kT
    y_low = y_high - (hbar * omega - hbar * q * u * cos_t) / kT
    n = bose(hbar * omega / kT)
    emission = expit(-y_high) * expit(y_low) * (n + 1)
    absorption = expit(-y_low) * expit(y_high) * n
    coupling = D**2 * hbar * q / (2 * mass_density * sound)
    jacobian = m_e**2 / (8 * np.pi**3 * hbar**4 * q)
    net_rate = (4 * np.pi / hbar) * coupling * jacobian * (
        emission - absorption)
    measure = q**2 / (4 * np.pi**2) * wq * wc * d_energy * (2 * np.pi / 8)
    friction = np.sum(measure * hbar * q * cos_t * net_rate)
    return friction / (density**2 * charge**2 * u)


# Full golden-rule friction against the Bloch-Grueneisen formula
assert qD < 2 * kF
golden = {}
for t in (0.3, 1.0, 2.0):
    golden[t] = golden_rule_resistivity(t * theta)
    assert abs(golden[t] / resistivity(t * theta) - 1) < 1e-6

# Thermal window of occupied upper and empty lower electron states
for x in (0.3, 1.0, 4.0):
    window = quad(lambda y: expit(-(y + x)) * expit(y), -50, 50,
                  points=[-x, 0], epsabs=1e-12, limit=200)[0]
    assert abs(window - x * bose(x)) < 1e-9

# Series of the kernel from the Bose occupation itself
X = sp.symbols("x", positive=True)
n_series = sp.series(1 / (sp.exp(X) - 1), X, 0, 6).removeO()
product = sp.expand(X**2 * n_series * (n_series + 1))
expected = {0: sp.Integer(1), 1: sp.Integer(0), 2: -sp.Rational(1, 12),
            3: sp.Integer(0), 4: sp.Rational(1, 240)}
for power, coefficient in expected.items():
    assert sp.simplify(product.coeff(X, power) - coefficient) == 0

# Two-sided bounds for the kernel and for the resistivity ratio
for z in np.linspace(0.2, 8.0, 40):
    definition = z**2 * bose(z) * (bose(z) + 1)
    assert 1 - z**2 / 12 < definition < 1 - z**2 / 12 + z**4 / 240
    integral = quad(lambda x: x**5 / (np.expm1(x) * -np.expm1(-x)),
                    0, z, epsabs=1e-14, epsrel=1e-12)[0]
    from_definition = 4 * integral / z**4
    assert 1 - z**2 / 18 < from_definition
    assert from_definition < 1 - z**2 / 18 + z**4 / 480
    assert abs(from_definition - ratio(z)) < 1e-9


# Phonon number alone: a linear, hence much slower, correction
def number_only(z):
    return 4 * quad(lambda t: t**3 * (z * t) * bose(z * t), 0, 1)[0]


true_scaling = (1 - ratio(0.2)) / (1 - ratio(0.1))
number_scaling = (1 - number_only(0.2)) / (1 - number_only(0.1))
assert abs(true_scaling - 4) < 0.02
assert abs(number_scaling - 2) < 0.05
assert abs((1 - number_only(0.01)) / 0.01 - 0.4) < 0.002

# Local slope against finite differences of the resistivity
for t in (0.25, 0.5, 1.0, 2.0):
    h = 0.01 * theta
    difference = (resistivity(t * theta + h)
                  - resistivity(t * theta - h)) / (2 * h)
    # The tolerance covers the second-order error of the difference.
    assert abs(difference / line_slope - slope_ratio(t)) < 2e-3

scan = np.linspace(0.08, 3.0, 400)
slopes = np.array([slope_ratio(t) for t in scan])
best = scan[np.argmax(slopes)]
steepest = minimize_scalar(lambda t: -slope_ratio(t),
                           bounds=(best - 0.02, best + 0.02),
                           method="bounded", options={"xatol": 1e-7})
assert -steepest.fun >= slopes.max() - 1e-8
assert slope_ratio(1.0) > 1 > ratio(1.0)

# Straight-line fit in a window around the Debye temperature
T_fit = np.linspace(200, 400, 201)
rho_fit = np.array([resistivity(T) for T in T_fit])
fit_slope, fit_offset = np.polyfit(T_fit, rho_fit, 1)
fit_error = np.max(np.abs((fit_slope * T_fit + fit_offset) / rho_fit - 1))
fit_zero = -fit_offset / fit_slope
assert fit_error < 0.01 and fit_zero > 0 and fit_slope > line_slope

R1 = ratio(1.0)
assert 0.05 < 1 - R1 < 0.06
unit = 1e8    # ohm m to microohm cm

print(f"Debye temperature: {theta:.0f} K")
print(f"Electron and ion density: {density:.1e} m^-3")
print(f"Mass density: {mass_density:.0f} kg/m^3")
print(f"Deformation potential: {D_eV:.1f} eV")
print(f"Debye wave number: {qD:.4e} m^-1")
print(f"Fermi wave number: {kF:.4e} m^-1")
print(f"qD/(2 kF): {qD / (2 * kF):.4f}")
print(f"Fermi energy: {fermi_energy / charge:.3f} eV")
print(f"Sound speed: {sound:.1f} m/s")
print(f"Prefactor C: {C * unit:.4f} microohm cm")
print(f"Asymptotic slope: {line_slope * unit:.6f} microohm cm/K")
print("T (K), rho, asymptote (microohm cm), deficit (%)")
for T in (75, 100, 150, 200, 300, 400, 600, 900):
    r = resistivity(T)
    a = line_slope * T
    print(f"  {T:3d}  {r * unit:.4f}  {a * unit:.4f}  "
          f"{100 * (1 - r / a):.2f}")
print("Golden-rule integration: T (K), rho (microohm cm)")
for t, value in golden.items():
    print(f"  {t * theta:.0f}  {value * unit:.4f}")
print(f"R at T = Theta: {R1:.6f}")
print(f"Lower bound there: {1 - 1 / 18:.6f}")
print(f"Upper bound there: {1 - 1 / 18 + 1 / 480:.6f}")
print(f"Asymptote above curve at Theta: {100 * (1 / R1 - 1):.2f} %")
print(f"Top-mode occupation n at Theta: {bose(1.0):.4f}")
print(f"Top-mode x^2 n(n+1) at Theta: {kernel(1.0):.4f}")
print(f"Number-only ratio at Theta: {number_only(1.0):.4f}")
print(f"Deficit growth, z 0.1 to 0.2, true: {true_scaling:.3f}")
print(f"Same, number only: {number_scaling:.3f}")
print("Deficit (%), exact T/Theta, estimate 1/sqrt(18 deficit)")
for d in (0.01, 0.02, 0.05, 0.10, 0.20):
    root = brentq(lambda t: 1 - ratio(1 / t) - d, 0.2, 5.0)
    print(f"  {100 * d:.0f}  {root:.3f}  {1 / np.sqrt(18 * d):.3f}")
print(f"Slope/asymptotic slope at Theta: {slope_ratio(1.0):.4f}")
print(f"Largest slope ratio: {-steepest.fun:.4f}")
print(f"It occurs at T/Theta: {steepest.x:.3f}")
tangent_zero = theta * (1 - R1 / slope_ratio(1.0))
print(f"Tangent at Theta reaches zero at: {tangent_zero:.1f} K")
print(f"Fit 200-400 K, slope ratio: {fit_slope / line_slope:.4f}")
print(f"Fit reaches zero at: {fit_zero:.1f} K")
print(f"Largest relative fit error: {100 * fit_error:.2f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
Debye temperature: 300 K
Electron and ion density: 8.0e+28 m^-3
Mass density: 9000 kg/m^3
Deformation potential: 6.0 eV
Debye wave number: 1.6795e+10 m^-1
Fermi wave number: 1.3330e+10 m^-1
qD/(2 kF): 0.6300
Fermi energy: 6.770 eV
Sound speed: 2338.6 m/s
Prefactor C: 7.1619 microohm cm
Asymptotic slope: 0.005968 microohm cm/K
T (K), rho, asymptote (microohm cm), deficit (%)
   75  0.2062  0.4476  53.92
  100  0.3764  0.5968  36.94
  150  0.7227  0.8952  19.27
  200  1.0562  1.1937  11.52
  300  1.6946  1.7905  5.35
  400  2.3142  2.3873  3.06
  600  3.5317  3.5810  1.38
  900  5.3384  5.3714  0.61
Golden-rule integration: T (K), rho (microohm cm)
  90  0.3070
  300  1.6946
  600  3.5317
R at T = Theta: 0.946464
Lower bound there: 0.944444
Upper bound there: 0.946528
Asymptote above curve at Theta: 5.66 %
Top-mode occupation n at Theta: 0.5820
Top-mode x^2 n(n+1) at Theta: 0.9207
Number-only ratio at Theta: 0.6549
Deficit growth, z 0.1 to 0.2, true: 3.996
Same, number only: 1.972
Deficit (%), exact T/Theta, estimate 1/sqrt(18 deficit)
  1  2.349  2.357
  2  1.655  1.667
  5  1.036  1.054
  10  0.719  0.745
  20  0.489  0.527
Slope/asymptotic slope at Theta: 1.0496
Largest slope ratio: 1.1711
It occurs at T/Theta: 0.361
Tangent at Theta reaches zero at: 29.5 K
Fit 200-400 K, slope ratio: 1.0522
Fit reaches zero at: 30.6 K
Largest relative fit error: 0.70 %
ALL CHECKS PASSED
```
